Heating of a Silicon Wafer by Oxide Etching in HF

**Problem**

A silicon wafer 775 µm thick carries 100 nm of thermal oxide on one face. Hydrofluoric acid, at the same starting temperature as the wafer, dissolves this oxide.

(a) Estimate the uniform temperature rise of the wafer if it keeps all the heat of reaction. Is the rise below 1 K, and how much margin is there?

(b) The heat is released at one face. Under what condition does that face also stay below 1 K?

(c) How large is the rise when the acid can carry heat away?

Use these rough typical values. The oxide has density ρ_ox = 2.2 g/cm³ and molar mass M_ox = 60.08 g/mol. Silicon has density ρ_Si = 2.33 g/cm³, specific heat c = 0.70 J/(g K) and thermal conductivity k = 1.5 W/(cm K). The reaction

SiO₂ + 6 HF → H₂SiF₆ + 2 H₂O,

with the products staying in solution, releases about H = 140 kJ per mole of SiO₂. Here H is the positive number −ΔH, where ΔH is the reaction enthalpy at constant pressure. It is a calorimetric input, not derived here, and it shifts somewhat with acid strength.

**Solution of (a): the energy balance**

Enthalpy depends on the initial and final states, not on the path between them. The process can therefore be split in two: the oxide reacts at the starting temperature and gives off its heat, and this heat then warms the wafer. "Adiabatic" here means that the liquid and the dissolved products receive none of it. Any share they do take lowers the final uniform rise, so the assumption gives an upper limit for the given H.

Let d be the oxide thickness and L the wafer thickness. One unit of wafer area carries

n = ρ_ox d / M_ox

moles of oxide, which release the heat

Q = n H.

The heat capacity of the wafer per unit area is

C = ρ_Si L c.

Setting the heat stored, C ΔT, equal to the heat released, Q, gives

ΔT = Q/C = ρ_ox d H / (M_ox ρ_Si L c).

The wafer area has cancelled, so the diameter does not matter. With d = 1.00×10⁻⁵ cm and L = 0.0775 cm,

n = 2.2 × 1.00×10⁻⁵ / 60.08 = 3.66×10⁻⁷ mol/cm²,

Q = 3.66×10⁻⁷ × 1.40×10⁵ = 0.0513 J/cm²,

C = 2.33 × 0.0775 × 0.70 = 0.126 J/(cm² K),

ΔT = 0.406 K, or about 406 mK.

The inputs justify "about 0.4 K"; the third digit is kept only for comparing cases.

**Why the rise is small**

The mass of silicon per area is ρ_Si L. Dividing by the molar mass M_Si gives the moles of silicon per area, n_Si = ρ_Si L/M_Si. With the molar heat capacity C_m = M_Si c, the wafer's heat capacity becomes C = n_Si C_m, and therefore

ΔT = (n/n_Si) (H/C_m).

The second factor is the rise that would result if each reacting SiO₂ unit had one silicon atom to heat, with a constant heat capacity and no melting or boiling. It is about 7000 K, a measure of scale and not a temperature that solid silicon could reach. The first factor is the number of SiO₂ units per silicon atom, about 5.7×10⁻⁵. Chemical heat is large on the scale of one atom's heat capacity, but it is shared among a great many atoms.

This form also permits a check with other data. Silicon has 8 atoms in a cube of edge 0.543 nm, which fixes n_Si without the density. The Debye model of lattice vibrations, with a rough Debye temperature of 640 K, gives C_m = 20.0 J/(mol K) at 298 K, against 19.7 J/(mol K) from the specific heat above. The rise is then

ΔT = 5.694×10⁻⁵ × 6992 K = 0.398 K,

2% below the first estimate. The check concerns the silicon data. It says nothing about H or the oxide density, which are the same in both calculations.

**The margin below 1 K**

ΔT is proportional to H and to d. With everything else fixed, a rise of 1 K would need H = 345 kJ/mol, about two and a half times the value used, or an oxide 247 nm thick. The exact value of H is thus not critical to the conclusion.

Now shift several inputs unfavourably at once: H up by 20%, oxide density and oxide thickness each up by 5%, wafer thickness down by 3% and specific heat down by 5%. The rise is multiplied by

1.20 × 1.05 × 1.05 / (0.97 × 0.95) = 1.436,

which gives 0.582 K, still below the limit.

The restriction to one face matters. If the same oxide is removed from both faces, Q doubles and the rise is 0.811 K. With the unfavourable inputs as well, it becomes 1.165 K, and the 1 K limit fails.

Two small corrections leave the estimate unchanged at this precision. In the Debye model, the mean heat capacity of silicon over the rise is 0.028% above its starting value. The heat capacity of the whole oxide film is 0.013% of the wafer's.

**Solution of (b): the etched face**

Let the oxide dissolve at a steady rate in a time t_e. The heat flux into the face x = 0 is then q = Q/t_e, and the back face x = L is insulated. The rise T(x,t) obeys

ρ_Si c ∂T/∂t = k ∂²T/∂x²,

with −k ∂T/∂x = q at x = 0 and ∂T/∂x = 0 at x = L.

The mean rise is qt/C, by energy conservation. Try a profile of fixed shape on top of it, T = qt/C + f(x). Since C = ρ_Si c L, the left side of the heat equation is q/L, so

f″ = q/(kL).

Integrating once, with f′(L) = 0, gives

f′ = −(q/k)(1 − x/L),

which also satisfies the condition at x = 0. Integrating again, and choosing the constant so that f has zero mean, gives

f = (qL/k) [ (1 − x/L)²/2 − 1/6 ].

The −1/6 appears because the mean of (1 − x/L)²/2 over the wafer is 1/6. At the etched face,

f(0) = (qL/k)(1/2 − 1/6) = qL/(3k).

This profile does not yet satisfy T = 0 at t = 0. To correct it, expand f in cosines, which have zero slope at both faces:

f = Σ aₙ cos(nπx/L), n = 1, 2, 3, …

(in this sum n is a counting index, not an amount of oxide). The coefficient is aₙ = (2/L)∫ f cos(nπx/L) dx, taken from 0 to L. Two integrations by parts leave only the boundary term with f′(0) = −q/k, because f′(L) = 0 and the constant f″ integrates to zero against the cosine. Hence

aₙ = −(2/L)(L/nπ)² f′(0) = 2qL/(k n²π²).

Without a source, each cosine decays as exp(−n²π²t/τ), where

τ = L²/α, α = k/(ρ_Si c).

Subtracting these decaying terms makes T vanish at t = 0. The excess of the face over the mean is therefore

Σ aₙ [1 − exp(−n²π²t/τ)].

Every aₙ is positive, so the excess grows with time and stays below f(0) = qL/(3k). The face is hottest at the end of the etch, when the mean has reached ΔT. After that the mean stays fixed and the excess decays.

To express the bound through ΔT, insert q = Q/t_e = ρ_Si c L ΔT/t_e:

qL/(3k) = ρ_Si c L² ΔT/(3k t_e) = ΔT τ/(3t_e).

The face stays below a limit θ if ΔT + ΔT τ/(3t_e) < θ. For θ > ΔT this rearranges to

t_e > τ ΔT / [3(θ − ΔT)].

Here α = 0.92 cm²/s and τ = 6.5 ms. For θ = 1 K the condition is t_e > 1.5 ms. It is sufficient but not necessary, since the decaying exponentials were dropped.

A numerical solution of the heat equation shows both sides of this condition. With the heat supplied over 1.485 ms, the face reaches 0.962 K. With the same heat supplied twenty times faster, it reaches 4.29 K, although the final uniform rise is still 0.406 K. The 1 K limit at the face therefore depends on the etch not being too sudden.

Concentrated HF removes thermal oxide at very roughly 2000 nm/min, so 100 nm takes 3 s. The flux is 0.0171 W/cm², and the bound on the face excess is

0.01709 × 0.0775 / (3 × 1.5) = 2.9×10⁻⁴ K.

The numerical solution gives the same value. At this etch rate the wafer warms almost uniformly.

**Solution of (c): a wafer in the bath**

Suppose both faces are wet and the bulk of the acid stays at the starting temperature. Let each face lose the flux hT, with a constant, rough heat-transfer coefficient h = 0.05 W/(cm² K). Such a loss produces a temperature difference across the wafer of order hTL/k. Relative to T this is hL/k = 0.0026. Heating at one face adds a difference of less than a millikelvin in the 3 s etch, and less still in a slower one. This is comparable to T only in the first few milliseconds, when T itself is tiny. For the rise at the end of either etch, one temperature therefore suffices for the whole wafer:

C dT/dt = q − 2hT.

Define u = q/(2h) − T. Then du/dt = −dT/dt = −(2h/C)u, so u decays exponentially from its initial value q/(2h). Hence

T(t) = (q/2h) [1 − exp(−2ht/C)].

For t much shorter than C/(2h), the bracket is close to 2ht/C and T approaches qt/C, the adiabatic result. For much longer times T levels off at q/(2h), where loss balances supply. Since 1 − e^(−y) < y for y > 0, the rise is below the adiabatic one at every t > 0.

Here C/(2h) = 1.26 s, shorter than the 3 s etch, and

T = (0.01709/0.10) × [1 − exp(−3/1.264)] = 0.155 K.

In a dilute bath that etches at a rough 3 nm/min, the same oxide lasts 33 min. The wafer is then on the plateau, with a rise of 0.256 mK. In this comparison h, H and the total heat are held fixed, and only the etch rate changes. Keeping h fixed supposes that the acid is kept moving. In a still bath, so small a temperature difference drives only weak convection; h is then roughly ten times smaller, and the rise is a few millikelvin.

**Table of cases**

| Case | Rise (K) |
|---|---|
| One face, no heat loss | 0.406 |
| One face, unfavourable inputs | 0.582 |
| Both faces, no heat loss | 0.811 |
| Both faces, unfavourable inputs | 1.165 |
| One face etched in 3 s, cooled | 0.155 |
| One face etched in 33 min, cooled | 0.00026 |

**Relation to a real etch**

In a real wet etch the wafer is not thermally insulated, because the acid touches it. With the rough h used here, cooling lowers the estimate from 0.406 K to 0.155 K in the fast etch, and to well below 1 mK in the slow one. In a still bath the slow etch would instead give a few millikelvin, still far below 1 K. Heat from mixing or rinsing, evaporation, and an acid that starts warmer or colder than the wafer are not included. They can change the wafer temperature independently of the reaction heat estimated here.

The rise has little effect on the etch rate. If the rate varies as exp(−E_a/k_BT), with T now the absolute temperature, then warming from T₀ to T₀ + ΔT changes its logarithm by

(E_a/k_B)[1/T₀ − 1/(T₀ + ΔT)] ≈ E_a ΔT/(k_B T₀²),

because ΔT is much smaller than T₀. For a rough activation energy E_a = 0.3 eV and T₀ = 298 K, the full adiabatic rise speeds up the etch by 1.6%. Self-heating therefore hardly disturbs the constant etch rate assumed for the 3 s and 33 min etches. Other causes of a changing rate, such as depletion of the acid, are not considered here. The values behind these estimates are listed in the numerical output.

Values computed for the example and the checks

```
oxide thickness: 100 nm
wafer thickness: 775 um
oxide density (rough): 2.2 g/cm3
SiO2 molar mass: 60.08 g/mol
heat released (rough): 140 kJ/mol
silicon density (rough): 2.33 g/cm3
silicon molar mass: 28.09 g/mol
silicon specific heat (rough): 0.7 J/(g K)
silicon conductivity (rough): 1.5 W/(cm K)
starting temperature: 298.15 K
oxide amount per area: 3.662e-07 mol/cm2
heat per area: 0.05126 J/cm2
wafer heat capacity per area: 0.1264 J/(cm2 K)
ADIABATIC RISE: 0.406 K
ADIABATIC RISE, converted: 406 mK
silicon lattice constant (rough): 0.543 nm
silicon Debye temperature (rough): 640 K
silicon molar heat from input: 19.66 J/(mol K)
silicon molar heat, Debye: 20.02 J/(mol K)
SiO2 units per silicon atom: 5.694e-05 (no unit)
reaction heat / Debye molar heat: 6992 K
rise by atom count: 0.398 K
reaction heat needed for 1 K: 345 kJ/mol
oxide thickness needed for 1 K: 247 nm
unfavourable shifts: heat +20%, oxide density +5%,
  oxide thickness +5%, wafer thickness -3%, specific heat -5%
combined unfavourable factor: 1.436 (no unit)
rise with unfavourable inputs: 0.582 K
rise, oxide removed from both faces: 0.811 K
both faces and unfavourable: 1.165 K
fast etch rate (rough): 2000 nm/min
fast etch time: 3 s
fast etch heat flux: 0.01709 W/cm2
thermal diffusivity: 0.9197 cm2/s
diffusion time L^2/alpha: 6.531 ms
face excess over mean, formula: 0.2943 mK
face excess over mean, numeric: 0.2943 mK
sufficient etch time for face < 1 K: 1.485 ms
face rise at that time, numeric: 0.962 K
twenty times shorter release: 0.07426 ms
face rise for shorter release: 4.29 K
heat-transfer coefficient (rough): 0.05 W/(cm2 K)
Biot number h L/k: 0.002583 (no unit)
cooling time C/(2h): 1.264 s
rise in bath, fast etch: 0.155 K
slow etch rate (rough): 3 nm/min
slow etch time: 33.33 min
rise in bath, slow etch: 0.256 mK
mean heat-capacity change: 0.028 %
oxide specific heat (rough): 0.75 J/(g K)
oxide / wafer heat capacity: 0.013 %
etch activation energy (rough): 0.3 eV
etch-rate change, linear: 1.59 %
etch-rate change, Arrhenius: 1.60 %
```
